**Conductivity from two heat fluxes that differ by a time derivative**

The program tests that \(J\) and \(J'=J+\dot P\) give one Green-Kubo conductivity when \(P\) is stationary with finite variance. The model is a harmonic chain with masses \(m_A,m_B\), spring \(k\), spacing \(b\) and random velocity reversals at rate \(\Gamma/2\); \(\lambda\) sets how bond energy is shared between the atoms. It asserts local energy balance, agreement of the correlations with simulated random reversals, the boundary-term identity for the running integrals, and the Einstein bound. It also asserts that the closed-form conductivity agrees with Fourier's law, using chains between heat baths extrapolated to infinite length: 0.44621 against 0.44622 in reduced units. In the worked example the flux variances differ by a factor of 2.8, while four values of \(\lambda\) all give 257.88 W/(m K). Adding the derivative of an unbounded displacement sum raises the conductivity by 74 W/(m K), and tethering the atoms removes this addition. The last lines size effects outside the model, including quantum statistics, film boundaries and three-dimensional directions.

## Numerical verification

```python
"""Result under test: heat fluxes J and J' = J + dP/dt have the same Green-Kubo
conductivity when P is stationary with finite variance, although their
instantaneous values and autocorrelations differ.
Model: alternating harmonic chain, masses mA and mB, spring k, spacing b.
Each velocity reverses sign at random at rate drag/2, conserving energy.
r = bond stretch, v = velocity. share = lambda: atom A receives the fraction
1/2 + lambda of every bond energy, atom B the fraction 1/2 - lambda.
Example units inside the program: nm, ps, atomic mass unit u, kelvin.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.integrate import simpson


def bloch_generator(k, mA, mB, drag, theta):
    """Mean evolution of (r_AB, r_BA, v_A, v_B) for cell phase theta."""
    z = np.exp(1j * theta)
    A = np.zeros((len(theta), 4, 4), complex)
    A[:, 0, 2], A[:, 0, 3] = -1, 1
    A[:, 1, 2], A[:, 1, 3] = z, -1
    A[:, 2, 0], A[:, 2, 1] = k / mA, -k / mA / z
    A[:, 3, 0], A[:, 3, 1] = -k / mB, k / mB
    A[:, 2, 2] = A[:, 3, 3] = -drag
    return A


def flux_form(k, b, share, theta):
    """Hermitian quadratic form of the total flux."""
    M = np.zeros((len(theta), 4, 4), complex)
    M[:, 0, 2] = -k * b * (0.5 - share) / 2
    M[:, 0, 3] = -k * b * (0.5 + share) / 2
    M[:, 1, 2] = -k * b * (0.5 - share) / 2 * np.exp(1j * theta)
    M[:, 1, 3] = -k * b * (0.5 + share) / 2
    return M + M.conj().transpose(0, 2, 1)


def shift_form(k, b, share, theta):
    """Quadratic form of P."""
    M = np.zeros((len(theta), 4, 4), complex)
    M[:, 0, 0] = -share * b * k / 2
    M[:, 1, 1] = share * b * k / 2
    return M


class Correlator:
    """<first(t) second(0)> as a sum of exponentials, one polarization."""
    def __init__(self, modes, cov, first, second):
        lam, R, L = modes
        Rh, Lh = R.conj().transpose(0, 2, 1), L.conj().transpose(0, 2, 1)
        left = Rh @ first @ R
        right = L @ cov @ second @ cov @ Lh
        self.w = (2 * left.transpose(0, 2, 1) * right).ravel()
        self.mu = (lam[:, :, None] + lam.conj()[:, None, :]).ravel()

    def at(self, t):
        return np.sum(self.w * np.exp(self.mu * t)).real

    def running(self, t):
        return np.sum(self.w * np.expm1(self.mu * t) / self.mu).real

    def total(self):
        return -np.sum(self.w / self.mu).real

    def einstein(self, t):
        x = self.mu * t
        return np.sum(self.w * (np.expm1(x) - x) / (self.mu * x)).real


def modes_of(A):
    lam, R = np.linalg.eig(A)
    return lam, R, np.linalg.inv(R)


def covariance(k, mA, mB, kT):
    return np.diag([kT / k, kT / k, kT / mA, kT / mB]).astype(complex)


def closed_form(k, mA, mB, drag, b):
    """Conductivity / (kB * cells per volume), one polarization."""
    S = 2 * k * (1 / mA + 1 / mB)
    d = k * (1 / mA - 1 / mB)
    root = np.sqrt((S + 2 * drag**2) / (S * (4 * d**2 + 2 * drag**2 * S)))
    return b**2 / drag * (S / 4 - d**2 * root)


# ---- Test ring with actual random velocity reversals (reduced units) ----
rng = np.random.default_rng(7)
n_ring, kr, mAr, mBr, drag_r, br, share_r = 16, 1.0, 1.4, 0.6, 0.5, 1.0, 0.5
mass = np.tile([mAr, mBr], n_ring // 2)[:, None]
sign = np.tile([1.0, -1.0], n_ring // 2)[:, None]
eye = np.eye(n_ring)
H = np.zeros((2 * n_ring, 2 * n_ring))
H[:n_ring, n_ring:] = np.roll(eye, 1, axis=1) - eye
H[n_ring:, :n_ring] = kr / mass * (eye - np.roll(eye, -1, axis=1))


def bond_current(x, share):
    r, v = x[:n_ring], x[n_ring:]
    return -kr * r * ((0.5 - share * sign) * v
                      + (0.5 + share * sign) * np.roll(v, -1, axis=0))


def site_energy(x, share):
    r, v = x[:n_ring], x[n_ring:]
    bond = kr * r**2 / 2
    return (mass * v**2 / 2
            + (0.5 + share * sign) * (bond + np.roll(bond, 1, axis=0)))


def ring_shift(x):
    return -share_r * br * np.sum(sign * kr * x[:n_ring]**2 / 2, axis=0)


# Local energy balance holds for both ways of sharing the bond energy.
x = rng.normal(size=(2 * n_ring, 1))
step = 1e-4
for share in (0.0, share_r):
    rate = (site_energy(expm(H * step) @ x, share)
            - site_energy(expm(-H * step) @ x, share)) / (2 * step)
    j = bond_current(x, share)
    assert np.allclose(rate, np.roll(j, 1, axis=0) - j, atol=1e-6)

copies, dt = 30000, 0.1
x = rng.normal(size=(2 * n_ring, copies))
x[:n_ring] /= np.sqrt(kr)
x[n_ring:] /= np.sqrt(mass)
half = expm(H * dt / 2)
flip_probability = (1 - np.exp(-drag_r * dt)) / 2


def ring_flux(x, share):
    return br * bond_current(x, share).sum(axis=0)


J0, J0s, P0 = ring_flux(x, 0), ring_flux(x, share_r), ring_shift(x)
theta_r = 2 * np.pi * np.arange(n_ring // 2) / (n_ring // 2)
modes_r = modes_of(bloch_generator(kr, mAr, mBr, drag_r, theta_r))
cov_r = covariance(kr, mAr, mBr, 1.0)
FJ, FS = (flux_form(kr, br, s, theta_r) for s in (0.0, share_r))
FP = shift_form(kr, br, share_r, theta_r)
path_difference = np.zeros(copies)
worst_sampling = 0.0
for n in range(1, 31):
    for part in range(2):
        before = ring_flux(x, share_r) - ring_flux(x, 0)
        x = half @ x
        after = ring_flux(x, share_r) - ring_flux(x, 0)
        path_difference += (before + after) * dt / 4
        if part == 0:
            flips = rng.random((n_ring, copies)) < flip_probability
            x[n_ring:] = np.where(flips, -x[n_ring:], x[n_ring:])
    if n in (5, 10, 30):
        now = (ring_flux(x, 0), ring_flux(x, share_r), ring_shift(x))
        for a, start, fa, fb in ((now[0], J0, FJ, FJ), (now[1], J0s, FS, FS),
                                 (now[2], J0, FP, FJ)):
            exact = Correlator(modes_r, cov_r, fa, fb).at(n * dt)
            scale = np.sqrt(Correlator(modes_r, cov_r, fa, fa).at(0)
                            * Correlator(modes_r, cov_r, fb, fb).at(0))
            # Sampling error is about one percent of this scale.
            error = abs(np.mean(a * start) - exact) / scale
            worst_sampling = max(worst_sampling, error)
            assert error < 0.05
change_P = ring_shift(x) - P0
path_error = np.std(path_difference - change_P) / np.std(change_P)
assert path_error < 0.01  # trapezoidal error of the path integral


# ---- Fourier's law: chains between hot and cold baths (reduced units) ----
def fourier_conductivity(n, drag, bath=1.0):
    """Heat current / temperature gradient in the middle third of n atoms."""
    m = np.tile([mAr, mBr], n // 2)
    friction, T_bath = np.zeros(n), np.zeros(n)
    friction[[0, -1]] = bath
    T_bath[0], T_bath[-1] = 1.5, 0.5
    K = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    A = np.block([[np.zeros((n, n)), np.eye(n)],
                  [-kr * K / m[:, None], -np.diag(drag + friction)]])
    lam, R = np.linalg.eig(A)
    L = np.linalg.inv(R)
    h = (R[n:, None, :] * L[:, n:].T[None, :, :]).reshape(-1, 2 * n)
    response = -np.sum((h @ (1 / (lam[:, None] + lam[None, :]))) * h, axis=1)
    response = response.real.reshape(n, n)
    source = 2 * friction * T_bath / m
    v2 = np.linalg.solve(np.eye(n) - 2 * drag * response, response @ source)
    profile = m * v2
    power = bath * (T_bath[0] - profile[0])
    assert abs(power + bath * (T_bath[-1] - profile[-1])) < 1e-7
    return power / ((profile[n // 3] - profile[2 * n // 3]) / (n // 3))


# Heat exchange between distant atoms falls as a power of distance, so finite
# chains carry a correction in 1/length; a quadratic in 1/length removes it.
drag_o = 1.0
lengths = (30, 60, 120)
finite = [fourier_conductivity(n, drag_o) for n in lengths]
kappa_fourier = (finite[0] - 6 * finite[1] + 8 * finite[2]) / 3
kappa_formula = closed_form(kr, mAr, mBr, drag_o, 1.0) / 2
assert abs(finite[2] - kappa_formula) < abs(finite[1] - kappa_formula)
assert abs(kappa_fourier / kappa_formula - 1) < 5e-3  # extrapolation error

# ---- Worked example ----
u = sc.atomic_mass
energy_unit = u * 1e6                  # J in one u nm^2/ps^2
kappa_unit = energy_unit / 1e-21       # W/(m K)
kB = sc.k / energy_unit
T, mA, mB, spring_SI = 500.0, 28.0, 12.0, 250.0
b, area, relax, share = 0.11, 0.095, 2.0, 0.5
k, drag, kT = spring_SI / u * 1e-24, 1 / relax, kB * T
n_cells = 1200
theta = 2 * np.pi * (np.arange(n_cells) + 0.5) / n_cells
volume = n_cells * 2 * b * area
cell_density = 1 / (2 * b * area)
to_kappa = 3 * kappa_unit / (volume * kB * T**2)
gen = bloch_generator(k, mA, mB, drag, theta)
modes, cov = modes_of(gen), covariance(k, mA, mB, kT)
MJ, MS = flux_form(k, b, 0.0, theta), flux_form(k, b, share, theta)
MP = shift_form(k, b, share, theta)
assert np.allclose(gen.conj().transpose(0, 2, 1) @ MP + MP @ gen, MS - MJ)
CJ, CS = Correlator(modes, cov, MJ, MJ), Correlator(modes, cov, MS, MS)
CPJ, CJP = Correlator(modes, cov, MP, MJ), Correlator(modes, cov, MJ, MP)
CPP, CdPP = Correlator(modes, cov, MP, MP), Correlator(modes, cov, MS - MJ, MP)
kappa = 3 * kB * cell_density * closed_form(k, mA, mB, drag, b) * kappa_unit
kappas = {}
for s in (-0.5, -0.2, 0.0, 0.5):
    form = flux_form(k, b, s, theta)
    kappas[s] = Correlator(modes, cov, form, form).total() * to_kappa
    assert abs(kappas[s] / kappa - 1) < 1e-6
ratio0 = CS.at(0) / CJ.at(0)
ratio_formula = (4 * ((0.5 - share)**2 / mA + (0.5 + share)**2 / mB)
                 / (1 / mA + 1 / mB))
assert abs(ratio0 / ratio_formula - 1) < 1e-8

# Running integrals: quadrature against the boundary terms.
window = 0.2
times = np.linspace(0, window, 801)
quad = simpson(np.array([CS.at(t) - CJ.at(t) for t in times]), x=times)
boundary = CPJ.at(window) - CJP.at(window) - CdPP.at(window)
assert abs(quad - boundary) < 1e-5 * CJ.total()
parity_scale = np.sqrt(CPP.at(0) * CJ.at(0))
for t in (0.01, 0.05, 0.2):
    assert abs(CPJ.at(t) + CJP.at(t)) < 1e-7 * parity_scale

einstein_rows = []
for t in (10.0, 100.0, 1000.0):
    e, es, P2 = CJ.einstein(t), CS.einstein(t), CPP.at(0)
    bound = (2 * np.sqrt(4 * P2 * 2 * t * e) + 4 * P2) / (2 * t)
    assert abs(es - e) <= bound
    einstein_rows.append((t, e * to_kappa, es * to_kappa, bound * to_kappa))

# Failure for unbounded P: add h * sum(v), with free or tethered atoms.
h_eV = 0.5
h_energy = h_eV * sc.e / energy_unit


def added_conductivity(tether):
    G = np.zeros((4, 4))
    G[0, 2] = G[1, 3] = 1
    G[2] = [-(2 * k + tether) / mA, 2 * k / mA, -drag, 0]
    G[3] = [2 * k / mB, -(2 * k + tether) / mB, 0, -drag]
    E = expm(G * 40 / drag)
    integral = np.sum(E[:2, 2:] @ np.array([kT / mA, kT / mB]))
    return h_energy**2 * integral * cell_density / (kB * T**2) * kappa_unit


free, tethered = added_conductivity(0.0), added_conductivity(0.1 * k)
free_formula = (h_energy**2 * 2 * cell_density
                / ((mA + mB) / 2 * drag * T) * kappa_unit)
assert abs(free / free_formula - 1) < 1e-5
assert abs(tethered) < 1e-5 * free

# Size of neglected effects.
S = 2 * k * (1 / mA + 1 / mB)
d, c0 = k * (1 / mA - 1 / mB), 2 * k / np.sqrt(mA * mB)
phase = theta / 2
gap = np.sqrt(d**2 + (c0 * np.cos(phase))**2)
omega = np.sqrt(np.array([S / 2 - gap, S / 2 + gap]))
slope = c0**2 * b * np.sin(phase) * np.cos(phase) / gap
speed2 = (slope / (2 * omega))**2
intraband = (3 * kB * cell_density * speed2.sum() / n_cells / drag * kappa_unit)
optical_share = speed2[1].sum() / speed2.sum()


def quantum_ratio(temp):
    y = sc.hbar * omega * 1e12 / (sc.k * temp)
    return np.sum(speed2 * (y / 2 / np.sinh(y / 2))**2) / speed2.sum()


sound = b * np.sqrt(2 * k / (mA + mB))
path = sound * relax
film = 100.0
sigma = 1e4
electronic = np.pi**2 / 3 * (sc.k / sc.e)**2 * sigma * T
heavy_limit = 3 * kB * cell_density * b**2 * k / (drag * max(mA, mB)) * kappa_unit
rms_P = np.sqrt(CPP.at(0) / (2 * n_cells)) * energy_unit / sc.e * 1e3

print(f"Masses A, B: {mA:.0f}, {mB:.0f} u; spring: {spring_SI:.0f} N/m")
print(f"Spacing: {b:.3f} nm; chain area: {area:.3f} nm^2; T: {T:.0f} K")
print(f"Flux relaxation time: {relax:.1f} ps; drag: {drag:.2f} 1/ps")
print(f"Velocity reversal rate: {drag/2:.2f} 1/ps; cells in ring: {n_cells}")
print(f"Atom density: {2*cell_density:.2f} nm^-3; sound speed: {sound:.2f} km/s")
print(f"Highest frequency: {np.sqrt(S)/(2*np.pi):.2f} THz")
print(f"Zone-edge frequencies: {np.sqrt(2*k/mA)/(2*np.pi):.2f}, "
      f"{np.sqrt(2*k/mB)/(2*np.pi):.2f} THz")
print(f"rms P / sqrt(atom number), lambda=0.5: {rms_P:.3f} meV nm")
print(f"C'(0)/C(0), lambda=0.5: {ratio0:.4f}; formula: {ratio_formula:.4f}")
print("Autocorrelations divided by C(0): t (ps), lambda=0, lambda=0.5")
for t in (0.0, 0.01, 0.02, 0.05, 0.2, 1.0):
    print(f"  {t:5.2f} {CJ.at(t)/CJ.at(0):10.5f} {CS.at(t)/CJ.at(0):10.5f}")
print("Running conductivity: t (ps), lambda=0, lambda=0.5 (W/(m K))")
for t in (0.01, 0.05, 0.2, 2.0, 10.0, 20.0):
    print(f"  {t:5.2f} {CJ.running(t)*to_kappa:10.4f} "
          f"{CS.running(t)*to_kappa:10.4f}")
print("Einstein: t (ps), lambda=0, lambda=0.5, difference bound (W/(m K))")
for row in einstein_rows:
    print("  {:6.0f} {:10.4f} {:10.4f} {:10.4f}".format(*row))
for s, value in kappas.items():
    print(f"Green-Kubo conductivity, lambda={s:4.1f}: {value:.5f} W/(m K)")
print(f"Closed-form conductivity: {kappa:.5f} W/(m K)")
print(f"Small-drag heavy-mass limit: {heavy_limit:.5f} W/(m K)")
print(f"Within-branch part alone: {intraband:.5f} W/(m K)")
print(f"Running difference at {window} ps, quadrature: {quad*to_kappa:.5f} W/(m K)")
print(f"Running difference, boundary terms: {boundary*to_kappa:.5f} W/(m K)")
print(f"Added by {h_eV} eV * sum(v), free atoms: {free:.3f} W/(m K)")
print(f"Same addition, tethered atoms: {abs(tethered):.1e} W/(m K)")
for n, value in zip(lengths, finite):
    print(f"Fourier test, {n} atoms, reduced units: {value:.5f}")
print(f"Fourier test, infinite length: {kappa_fourier:.5f}; "
      f"formula: {kappa_formula:.5f}")
print(f"Random-reversal test, worst scaled deviation: {worst_sampling:.4f}")
print(f"Path identity, relative rms quadrature error: {path_error:.5f}")
print(f"Quantum/classical conductivity, 500 K: {quantum_ratio(500):.3f}; "
      f"300 K: {quantum_ratio(300):.3f}")
print(f"Optical-branch share: {100*optical_share:.1f} percent")
print(f"Direction average with chain mode weights, kappa/3: {kappa/3:.1f} W/(m K)")
print(f"Mean free path at sound speed: {path:.1f} nm")
print(f"Rough film factor 1/(1+path/L), L={film:.0f} nm: {1/(1+path/film):.3f}")
print(f"rms bond stretch/spacing: {np.sqrt(kT/k)/b:.4f}")
print(f"kappa at 300 K if drag is proportional to T: {kappa*T/300:.1f} W/(m K)")
print(f"Electronic part for degenerate carriers at {sigma/100:.0f} S/cm: {electronic:.3f} W/(m K)")
print("all assertions hold")
```

Output:

```
Masses A, B: 28, 12 u; spring: 250 N/m
Spacing: 0.110 nm; chain area: 0.095 nm^2; T: 500 K
Flux relaxation time: 2.0 ps; drag: 0.50 1/ps
Velocity reversal rate: 0.25 1/ps; cells in ring: 1200
Atom density: 95.69 nm^-3; sound speed: 9.54 km/s
Highest frequency: 30.13 THz
Zone-edge frequencies: 16.50, 25.21 THz
rms P / sqrt(atom number), lambda=0.5: 1.676 meV nm
C'(0)/C(0), lambda=0.5: 2.8000; formula: 2.8000
Autocorrelations divided by C(0): t (ps), lambda=0, lambda=0.5
   0.00    1.00000    2.80000
   0.01    0.78150    0.10009
   0.02    0.58130    0.35124
   0.05    0.42519    0.92880
   0.20    0.60087    0.68724
   1.00    0.37485    0.31358
Running conductivity: t (ps), lambda=0, lambda=0.5 (W/(m K))
   0.01     1.9713     3.6661
   0.05     6.3137     6.0678
   0.20    24.2733    24.3765
   2.00   163.0046   163.0299
  10.00   256.1425   256.1429
  20.00   257.8680   257.8679
Einstein: t (ps), lambda=0, lambda=0.5, difference bound (W/(m K))
      10   206.6540   206.6558     0.9967
     100   252.7223   252.7225     0.3483
    1000   257.3639   257.3640     0.1111
Green-Kubo conductivity, lambda=-0.5: 257.87966 W/(m K)
Green-Kubo conductivity, lambda=-0.2: 257.87966 W/(m K)
Green-Kubo conductivity, lambda= 0.0: 257.87966 W/(m K)
Green-Kubo conductivity, lambda= 0.5: 257.87966 W/(m K)
Closed-form conductivity: 257.87966 W/(m K)
Small-drag heavy-mass limit: 257.87337 W/(m K)
Within-branch part alone: 257.87337 W/(m K)
Running difference at 0.2 ps, quadrature: 0.10319 W/(m K)
Running difference, boundary terms: 0.10319 W/(m K)
Added by 0.5 eV * sum(v), free atoms: 73.965 W/(m K)
Same addition, tethered atoms: 1.9e-09 W/(m K)
Fourier test, 30 atoms, reduced units: 0.41824
Fourier test, 60 atoms, reduced units: 0.43181
Fourier test, 120 atoms, reduced units: 0.43891
Fourier test, infinite length: 0.44621; formula: 0.44622
Random-reversal test, worst scaled deviation: 0.0169
Path identity, relative rms quadrature error: 0.00153
Quantum/classical conductivity, 500 K: 0.913; 300 K: 0.810
Optical-branch share: 9.0 percent
Direction average with chain mode weights, kappa/3: 86.0 W/(m K)
Mean free path at sound speed: 19.1 nm
Rough film factor 1/(1+path/L), L=100 nm: 0.840
rms bond stretch/spacing: 0.0478
kappa at 300 K if drag is proportional to T: 429.8 W/(m K)
Electronic part for degenerate carriers at 100 S/cm: 0.122 W/(m K)
all assertions hold
```
